# Splitting a wheel-shaped contact conflict graph among three masks: test program

```python
"""
Result under test: a hub contact joined to a ring of five contacts (a wheel
conflict graph) has no legal split into three masks, although no four contacts
conflict mutually. Four masks suffice.
Symbols: k = number of masks, n = number of rim contacts, R = rim radius,
d_c = smallest allowed centre distance on one mask. Contact 0 is the hub.
Two contacts conflict when their centre distance is below d_c.
A legal split gives different masks to every conflicting pair.
The optical part uses a scalar, in-focus image of two equal contacts.
"""
from itertools import combinations, product
import numpy as np
from scipy.special import j1


def wheel(n):
    spokes = {(0, i) for i in range(1, n + 1)}
    rim = {tuple(sorted((i, i % n + 1))) for i in range(1, n + 1)}
    return spokes | rim


def legal_splits(vertices, edges, k):
    vertices = list(vertices)
    place = {v: i for i, v in enumerate(vertices)}
    pairs = [(place[a], place[b]) for a, b in edges]
    return [c for c in product(range(k), repeat=len(vertices))
            if all(c[a] != c[b] for a, b in pairs)]


def layout(radius):
    angles = np.deg2rad(36 + 72 * np.arange(5))
    rim = radius * np.column_stack((np.cos(angles), np.sin(angles)))
    return np.vstack((np.zeros(2), rim))


def distance(points, a, b):
    return float(np.linalg.norm(points[a] - points[b]))


def conflicts(points, limit):
    return {(a, b) for a, b in combinations(range(len(points)), 2)
            if distance(points, a, b) < limit}


# Layout parameters: round values in a rough immersion-lithography regime
R, d_c = 60.0, 90.0
wavelength, aperture, opening = 193.0, 1.35, 40.0
resist_index, placement_error, grid = 1.7, 3.0, 1.0

points = layout(R)
edges = conflicts(points, d_c)
assert edges == wheel(5)
rim_distance = distance(points, 1, 2)
diagonal = distance(points, 1, 3)
assert abs(rim_distance - 2 * R * np.sin(np.pi / 5)) < 1e-10
assert abs(diagonal - 2 * R * np.sin(2 * np.pi / 5)) < 1e-10

# Exhaustive search for legal splits and for mutually conflicting sets
count3 = len(legal_splits(range(6), edges, 3))
count4 = len(legal_splits(range(6), edges, 4))
assert count3 == 0 and count4 > 0
quad_edges = [sum(p in edges for p in combinations(q, 2))
              for q in combinations(range(6), 4)]
triangles = sum(all(p in edges for p in combinations(t, 2))
                for t in combinations(range(6), 3))
assert max(quad_edges) == 5

# Counting formula against enumeration for odd and even rims
for n in range(3, 8):
    for k in range(2, 5):
        counted = len(legal_splits(range(n + 1), wheel(n), k))
        formula = k * ((k - 2) ** n + (-1) ** n * (k - 2))
        assert counted == formula
even_count = len(legal_splits(range(7), wheel(6), 3))

# Every single deletion must restore a three-mask split
edge_counts = [len(legal_splits(range(6), edges - {e}, 3)) for e in edges]
assert min(edge_counts) > 0
vertex_counts = []
for removed in range(6):
    kept = [v for v in range(6) if v != removed]
    kept_edges = {e for e in edges if removed not in e}
    vertex_counts.append(len(legal_splits(kept, kept_edges, 3)))
assert min(vertex_counts) > 0
violations = [sum(c[a] == c[b] for a, b in edges)
              for c in product(range(3), repeat=6)]
least = min(violations)
assert least == 1 and violations.count(1) == 60

# Adding conflicts cannot restore a split, but can create a quadruple
missing = set(combinations(range(6), 2)) - edges
for extra in missing:
    assert not legal_splits(range(6), edges | {extra}, 3)
denser = [edges | {extra} for extra in missing]
assert any(all(p in g for p in combinations(q, 2))
           for g in denser for q in combinations(range(6), 4))

# Radius window from the formula against a scan of actual layouts
R_low = d_c / (2 * np.sin(2 * np.pi / 5))
R_high = d_c / (2 * np.sin(np.pi / 5))
for radius in np.arange(30.03, 110, 0.1):
    assert (conflicts(layout(radius), d_c) == wheel(5)) == (
        R_low <= radius < R_high)

# Placement tolerance: random moves, then the most harmful directed move
tolerance = min(d_c - rim_distance, diagonal - d_c) / 2
rng = np.random.default_rng(4)
for trial in range(1500):
    angle = rng.uniform(0, 2 * np.pi, 6)
    move = 0.999 * tolerance * np.column_stack((np.cos(angle), np.sin(angle)))
    assert conflicts(points + move, d_c) == edges


def separate_pair(step):
    moved = points.copy()
    direction = (points[2] - points[1]) / rim_distance
    moved[1] -= step * direction
    moved[2] += step * direction
    return moved


assert conflicts(separate_pair(0.999 * tolerance), d_c) == edges
assert conflicts(separate_pair(1.001 * tolerance), d_c) == edges - {(1, 2)}
grid_error = grid / np.sqrt(2)
assert placement_error + grid_error < tolerance

repair_step = 10.0
repaired = separate_pair(repair_step)
repaired_edges = conflicts(repaired, d_c)
assert repaired_edges == edges - {(1, 2)}
repaired_splits = legal_splits(range(6), repaired_edges, 3)
assert repaired_splits
split = repaired_splits[0]
same_mask = min(distance(repaired, a, b)
                for a, b in combinations(range(6), 2) if split[a] == split[b])
assert same_mask >= d_c


# Scalar image amplitude of a point opening, normalized to one at its centre
def amplitude(r):
    v = 2 * np.pi * aperture * np.asarray(r, dtype=float) / wavelength
    safe = np.where(v < 1e-8, 1.0, v)
    return np.where(v < 1e-8, 1.0, 2 * j1(safe) / safe)


def pupil_amplitude(r):
    x, w = np.polynomial.legendre.leggauss(40)
    rho, weight = (x + 1) / 2, w / 2
    phi = 2 * np.pi * np.arange(80) / 80
    v = 2 * np.pi * aperture * r / wavelength
    wave = np.exp(1j * v * rho[:, None] * np.cos(phi))
    return 2 * np.sum(weight * rho * wave.mean(axis=1))


def disk_image(r, order=24):
    x, w = np.polynomial.legendre.leggauss(order)
    rho, weight = (x + 1) / 2, w / 2
    phi = 2 * np.pi * np.arange(2 * order) / (2 * order)
    s = opening / 2 * rho[:, None]
    separation = np.sqrt(np.maximum(r * r + s * s + 2 * r * s * np.cos(phi), 0))
    return 2 * np.sum(weight * rho * (amplitude(separation) ** 2).mean(axis=1))


def bridge_ratios(d):
    point = 2 * amplitude(d / 2) ** 2 / (1 + amplitude(d) ** 2)
    finite = 2 * disk_image(d / 2) / (disk_image(0) + disk_image(d))
    coherent = (2 * amplitude(d / 2) / (1 + amplitude(d))) ** 2
    return float(point), float(finite), float(coherent)


distances = [R, rim_distance, d_c, diagonal]
for d in distances:
    assert abs(pupil_amplitude(d) - amplitude(d)) < 1e-10
    assert abs(disk_image(d, 12) - disk_image(d, 24)) < 1e-8
ratios = [bridge_ratios(d) for d in distances]
assert min(ratios[0]) > 1 and min(ratios[1]) > 1
assert max(ratios[3]) < 1
for d in distances[:2]:
    x = np.linspace(0, d, 401)
    line = amplitude(x) ** 2 + amplitude(d - x) ** 2
    assert line.min() >= line[0] - 1e-12

cross_incoherent = float(amplitude(diagonal) ** 2)
cross_coherent = float((1 + amplitude(diagonal)) ** 2 - 1)
theta = np.arcsin(aperture / resist_index)
field_plus = np.array([np.cos(theta), -np.sin(theta)])
field_minus = np.array([np.cos(theta), np.sin(theta)])
tm_contrast = float(field_plus @ field_minus)
assert abs(tm_contrast - (1 - 2 * (aperture / resist_index) ** 2)) < 1e-12

print(f"rim radius = hub distance R: {R:.1f} nm")
print(f"same-mask distance limit d_c: {d_c:.1f} nm")
print(f"rim neighbour distance: {rim_distance:.2f} nm")
print(f"rim diagonal distance: {diagonal:.2f} nm")
print(f"number of conflicts: {len(edges)}")
print(f"mutually conflicting triples: {triangles}")
print(f"most conflicts within four contacts: {max(quad_edges)} of 6")
print(f"mutually conflicting quadruples: {quad_edges.count(6)}")
print(f"three-mask assignments tried: {len(violations)}")
print(f"legal three-mask splits: {count3}")
print(f"legal four-mask splits: {count4}")
print(f"legal three-mask splits with six rim contacts: {even_count}")
print(f"fewest violated conflicts, three masks: {least}")
print(f"assignments with one violation: {violations.count(1)}")
print(f"splits after deleting one conflict: {min(edge_counts)}"
      f" to {max(edge_counts)}")
print(f"splits after deleting one contact: {min(vertex_counts)}"
      f" to {max(vertex_counts)}")
print(f"wheel radius window: {R_low:.2f} to {R_high:.2f} nm")
print(f"placement tolerance per contact: {tolerance:.2f} nm")
print(f"rough placement error: {placement_error:.1f} nm")
print(f"largest rounding error on {grid:.0f} nm grid: {grid_error:.2f} nm")
print(f"repair move of each of contacts 1 and 2: {repair_step:.1f} nm")
print(f"repaired pair distance: {distance(repaired, 1, 2):.2f} nm")
print(f"legal three-mask splits after repair: {len(repaired_splits)}")
print("one repaired split, hub then rim: "
      + " ".join("ABC"[m] for m in split))
print(f"smallest same-mask distance after repair: {same_mask:.2f} nm")
print(f"wavelength: {wavelength:.0f} nm; numerical aperture: {aperture:.2f}")
print(f"opening diameter (wafer scale): {opening:.0f} nm")
print("midpoint/centre intensity: point incoherent, disk incoherent,"
      " point coherent")
for d, values in zip(distances, ratios):
    print(f"  at {d:.2f} nm: " + ", ".join(f"{v:.3f}" for v in values))
print(f"diagonal crosstalk at centre, incoherent: {100*cross_incoherent:+.1f} %")
print(f"diagonal crosstalk at centre, coherent: {100*cross_coherent:+.1f} %")
print(f"rough resist refractive index: {resist_index:.1f}")
print(f"edge-ray angle in resist: {np.rad2deg(theta):.1f} degrees")
print(f"TM two-beam contrast factor (scalar = 1): {tm_contrast:.3f}")
print("verified")
```

Printed output:

```
rim radius = hub distance R: 60.0 nm
same-mask distance limit d_c: 90.0 nm
rim neighbour distance: 70.53 nm
rim diagonal distance: 114.13 nm
number of conflicts: 10
mutually conflicting triples: 5
most conflicts within four contacts: 5 of 6
mutually conflicting quadruples: 0
three-mask assignments tried: 729
legal three-mask splits: 0
legal four-mask splits: 120
legal three-mask splits with six rim contacts: 6
fewest violated conflicts, three masks: 1
assignments with one violation: 60
splits after deleting one conflict: 6 to 6
splits after deleting one contact: 6 to 30
wheel radius window: 47.32 to 76.56 nm
placement tolerance per contact: 9.73 nm
rough placement error: 3.0 nm
largest rounding error on 1 nm grid: 0.71 nm
repair move of each of contacts 1 and 2: 10.0 nm
repaired pair distance: 90.53 nm
legal three-mask splits after repair: 6
one repaired split, hub then rim: A B B C B C
smallest same-mask distance after repair: 90.53 nm
wavelength: 193 nm; numerical aperture: 1.35
opening diameter (wafer scale): 40 nm
midpoint/centre intensity: point incoherent, disk incoherent, point coherent
  at 60.00 nm: 1.135, 1.141, 1.399
  at 70.53 nm: 1.022, 1.048, 1.488
  at 90.00 nm: 0.683, 0.741, 1.437
  at 114.13 nm: 0.307, 0.370, 0.826
diagonal crosstalk at centre, incoherent: +1.7 %
diagonal crosstalk at centre, coherent: -24.5 %
rough resist refractive index: 1.7
edge-ray angle in resist: 52.6 degrees
TM two-beam contrast factor (scalar = 1): -0.261
verified
```
